# Projector embedding: orthogonal subsystems and the level-shifted core Hamiltonian

## 1. The decision

Suppose the hydroxyl group of an alcohol has to be treated with a correlated wavefunction, while the rest of the molecule can be left at the Kohn-Sham level. The electrons are then divided into an active set A and an environment B, and one must decide what keeps the electrons of A out of the space that the electrons of B already fill. One choice is to describe B by its density alone. The Pauli principle then enters through a nonadditive kinetic energy, a functional of two densities whose exact form is unknown, so that it has to be approximated. The other choice is to pay for one Kohn-Sham calculation on the whole molecule, to keep the orbitals of B, and to force the orbitals of A to be orthogonal to them. The second choice needs no kinetic functional, but it brings a parameter, the level shift $\mu$, and one has to know how large to make it and what error is left. Whether the second choice is sound depends on two facts: in what sense orthogonality removes the nonadditive kinetic energy, and what one-electron Hamiltonian the electrons of A must be given.

## 2. Conventions

Hartree atomic units are used; energies are in hartree, $E_h$. The system is closed-shell with $2N$ electrons. Orbitals are expanded in $M$ real, linearly independent basis functions $\chi_\alpha$ with overlap matrix $S_{\alpha\beta}=\langle\chi_\alpha|\chi_\beta\rangle$. A set of orbitals is a matrix $C$ whose columns hold the coefficients, and the set is orthonormal when $C^TSC=1$. Subsystem $X$ (A or B) has $N_X$ doubly occupied orbitals $C_X$, orthonormal among themselves, with $N_A+N_B=N$. Density matrices are summed over spin:

$$D_X=2C_XC_X^T,\qquad \rho_X(\mathbf r)=\sum_{\alpha\beta}(D_X)_{\alpha\beta}\,\chi_\alpha(\mathbf r)\chi_\beta(\mathbf r).\tag{1}$$

The factor 2 matters for the size of the level shift and is traced below. The electronic energy of the mean-field ("low-level") method is

$$E[D]=\mathrm{tr}(Dh)+G[D],\qquad h=T+V,\tag{2}$$

where $T_{\alpha\beta}=\langle\chi_\alpha|-\tfrac12\nabla^2|\chi_\beta\rangle$, $V$ is the attraction to all nuclei of the whole system, and $G$ collects the Coulomb and exchange-correlation energies. The two-electron matrix $g[D]$ is defined as the derivative of $G$,

$$G[D+\delta]=G[D]+\mathrm{tr}(g[D]\,\delta)+O(\delta^2)\tag{3}$$

for symmetric $\delta$. For a Kohn-Sham method $g=J[D]+v_{xc}[D]$ with $J_{\alpha\beta}=\sum_{\gamma\lambda}(\alpha\beta|\gamma\lambda)D_{\gamma\lambda}$. For Hartree-Fock $g=J[D]-\tfrac12K[D]$ with $K_{\alpha\beta}=\sum_{\gamma\lambda}(\alpha\gamma|\beta\lambda)D_{\gamma\lambda}$, which is linear in $D$, and $G=\tfrac12\mathrm{tr}(Dg[D])$. The Fock or Kohn-Sham matrix of the whole system is $F=h+g[D]$. The nuclear repulsion $E_{nn}$ is added once at the end.

## 3. Kinetic energy of a determinant built from two sets of orbitals

**Orthonormal orbitals.** Let $\Phi$ be the normalized determinant of orthonormal spin orbitals $\psi_1,\dots,\psi_n$, and $\hat T=\sum_k \hat t(k)$. Expanding both determinants gives $1/n!$ times a double sum over permutations of products of one-electron integrals. In the term with $\hat t(k)$, every electron other than $k$ contributes an overlap $\langle\psi_i|\psi_j\rangle=\delta_{ij}$, so the two permutations must agree on those $n-1$ electrons, and therefore on electron $k$ too. Their signs multiply to $+1$. Electron $k$ sits in a given orbital $\psi_i$ in $(n-1)!$ permutations, and there are $n$ values of $k$, so $\langle\Phi|\hat T|\Phi\rangle=\sum_i\langle\psi_i|\hat t|\psi_i\rangle$. For $N$ doubly occupied spatial orbitals $C'$ this is $2\,\mathrm{tr}(C'^TTC')=\mathrm{tr}(DT)$ with $D=2C'C'^T$, by cyclic permutation under the trace. The same argument holds for any spin-free one-electron operator, including the density at a point.

**Orbitals that are not orthogonal.** Put the two sets side by side, $C=[C_A\;C_B]$, and assume that the $N$ orbitals are linearly independent. Their overlap and kinetic matrices are

$$\sigma=C^TSC=\begin{pmatrix}1&m\\ m^T&1\end{pmatrix},\qquad m=C_A^TSC_B,\qquad t=C^TTC .\tag{4}$$

The matrix $\sigma$ is positive definite, so $C'=C\sigma^{-1/2}$ exists and obeys $C'^TSC'=\sigma^{-1/2}\sigma\sigma^{-1/2}=1$. A linear transformation of the orbitals multiplies a determinant by the determinant of the transformation, once for each spin. This constant cancels in a normalized expectation value, so $C$ and $C'$ describe the same state, and the result for orthonormal orbitals applies to $C'$:

$$D=2C\sigma^{-1}C^T,\qquad T_{\det}=\mathrm{tr}(DT)=2\,\mathrm{tr}(\sigma^{-1}t).\tag{5}$$

With $T_X=\mathrm{tr}(D_XT)$, define the orbital nonadditive kinetic energy

$$T^{\rm nad}=T_{\det}-T_A-T_B=2\,\mathrm{tr}\big[(\sigma^{-1}-1)\,t\big],\tag{6}$$

where the second form uses $T_A+T_B=2\,\mathrm{tr}\,t$, the diagonal of $t$ holding exactly the orbital kinetic energies of A and of B.

**The orthogonal case.** If $m=0$ then $\sigma=1$, and (5) and (6) give

$$D=D_A+D_B,\qquad \rho=\rho_A+\rho_B,\qquad T^{\rm nad}=0.\tag{7}$$

One might object that $\mathrm{tr}[(D_A+D_B)T]=T_A+T_B$ holds for any two matrices, because the trace is linear. That is so, and it shows where the content of (7) lies: the question is whether $D_A+D_B$ is the density matrix of a determinant at all. A symmetric $D$ belongs to a closed-shell determinant exactly when $DSD=2D$. If $D=2C'C'^T$ with $C'^TSC'=1$, then $DSD=4C'(C'^TSC')C'^T=2D$. Conversely, if $DSD=2D$, then $p=\tfrac12S^{1/2}DS^{1/2}$ is symmetric with $p^2=p$; its eigenvalues are 0 and 1, it equals $uu^T$ with $u$ the orthonormal eigenvectors of eigenvalue 1, and $C'=S^{-1/2}u$ gives $D=2C'C'^T$ with $C'^TSC'=1$. For the sum, using $D_XSD_X=2D_X$,

$$(D_A+D_B)S(D_A+D_B)=2(D_A+D_B)+D_ASD_B+D_BSD_A .$$

The sum is a determinantal density matrix if and only if $D_ASD_B+D_BSD_A=0$. For $m=0$ this holds, since $D_ASD_B=4C_AmC_B^T$. For the converse, multiply by $S$ and take the trace; the two terms are equal by cyclic permutation, and

$$\mathrm{tr}(D_ASD_BS)=4\,\mathrm{tr}(C_AC_A^TSC_BC_B^TS)=4\,\mathrm{tr}(mm^T)=4\sum_{a\in A}\sum_{b\in B}\langle a|b\rangle^2.\tag{8}$$

A sum of squares vanishes only if every term does, so $m=0$. Mutual orthogonality is therefore necessary and sufficient for adding the two density matrices. Without it, $\mathrm{tr}[(D_A+D_B)T]$ is still additive, but $D_A+D_B$ is the density matrix of no determinant. With one orbital in each subsystem and overlap $s>0$, for instance, the normalized function $c=(a+b)/\sqrt{2+2s}$ has $\langle c|a\rangle^2=\langle c|b\rangle^2=(1+s)/2$ and hence occupation $2(1+s)$, more than the two electrons the Pauli principle allows.

**One orbital in each subsystem.** With $\langle a|b\rangle=s$,

$$\sigma^{-1}=\frac1{1-s^2}\begin{pmatrix}1&-s\\-s&1\end{pmatrix},\qquad T_{\det}=\frac{2\,(t_{AA}+t_{BB}-2s\,t_{AB})}{1-s^2}.$$

Subtracting $2(t_{AA}+t_{BB})=2(t_{AA}+t_{BB})(1-s^2)/(1-s^2)$ leaves

$$T^{\rm nad}=\frac{2\,[\,s^2(t_{AA}+t_{BB})-2s\,t_{AB}\,]}{1-s^2}.\tag{9}$$

Take in one dimension $a=\pi^{-1/4}e^{-(x+R/2)^2/2}$ and $b=\pi^{-1/4}e^{-(x-R/2)^2/2}$. Because $(x+R/2)^2+(x-R/2)^2=2x^2+R^2/2$, the product is $ab=e^{-R^2/4}\,\pi^{-1/2}e^{-x^2}$. The weight $\pi^{-1/2}e^{-x^2}$ is normalized, with $\langle x\rangle=0$ and $\langle x^2\rangle=\tfrac12$, so $s=e^{-R^2/4}$. Differentiating twice, $-\tfrac12b''=\tfrac12[1-(x-R/2)^2]\,b$. For $t_{BB}$ the weight $b^2$ is centred on $R/2$, so $t_{BB}=\tfrac12(1-\tfrac12)=\tfrac14$, and $t_{AA}$ is the same. For $t_{AB}$ the weight is centred on zero, $\langle(x-R/2)^2\rangle=\tfrac12+R^2/4$, and $t_{AB}=s\,(\tfrac14-R^2/8)$. The bracket in (9) becomes $s^2/2-s^2/2+s^2R^2/4$, so

$$T^{\rm nad}=\frac{s^2R^2}{2(1-s^2)} .\tag{10}$$

For the chosen distance $R=2$ bohr, $s=0.367879$, $t_{AB}=-0.091970\,E_h$, $s^2=0.135335$, and $T^{\rm nad}=2\times0.135335/0.864665=0.31303\,E_h$. As an independent check, the same-spin two-particle function $a(x_1)b(x_2)-b(x_1)a(x_2)$ was placed on a two-dimensional grid and its kinetic energy was integrated numerically and doubled for the two spins. This gave $T_{\det}=1.313035\,E_h$; subtracting $T_A+T_B=4\times0.25$ leaves $0.313035\,E_h$.

For large $R$, (10) dies as $\tfrac12R^2e^{-R^2/2}$. For $R\to0$, $1-s^2\to R^2/2$ and $T^{\rm nad}\to1$: the two Gaussians then span a Gaussian and its derivative, the two lowest oscillator states, whose four-electron kinetic energy of $2\,E_h$ appears again in part 4.

Now replace $b$ by $b'=(b-sa)/\sqrt{1-s^2}$, which is normalized and orthogonal to $a$. The determinant is unchanged. Expanding the square, $t_{B'B'}=(t_{BB}-2s\,t_{AB}+s^2t_{AA})/(1-s^2)$, and adding $t_{AA}(1-s^2)/(1-s^2)$ to it reproduces $T_{\det}/2$. Numerically $T_A=0.500000$ and $T_{B'}=0.813035\,E_h$, which add up to $1.313035\,E_h$; the quadrature gave $|T^{\rm nad}|<10^{-10}\,E_h$. Orthogonality has not removed the Pauli repulsion. The $0.313\,E_h$ has moved into $T_{B'}$, where it is carried by the node of $b'$ and is computed exactly from the orbital.

## 4. Relation to the functional $T_s[\rho]$

The noninteracting kinetic functional is the constrained minimum $T_s[\rho]=\min_{\Phi\to\rho}\langle\Phi|\hat T|\Phi\rangle$ over closed-shell determinants, with real or complex orbitals, that yield $\rho$. Density embedding is written in terms of

$$T_s^{\rm nad}[\rho_A,\rho_B]=T_s[\rho_A+\rho_B]-T_s[\rho_A]-T_s[\rho_B],\tag{11}$$

and this is not the same object as (6).

**The total.** Let $C_{\rm occ}$ be the $N$ lowest eigenvectors of the Kohn-Sham matrix of the whole system, with a local potential $v_s$ and with $\varepsilon_{\rm HOMO}<\varepsilon_{\rm LUMO}$. Let $[C_A\;C_B]=C_{\rm occ}U$ with $U$ orthogonal, for example from a localization. Then $m=0$, because $U^TC_{\rm occ}^TSC_{\rm occ}U=1$, and $D_A+D_B=2C_{\rm occ}UU^TC_{\rm occ}^T=D$. This determinant attains the minimum in $T_s[\rho]$. For any determinantal $D'$ with $2N$ electrons, $\mathrm{tr}(D'F)=\sum_pn_p\varepsilon_p$, where $n_p=c_p^TSD'Sc_p$ is twice a diagonal element of a projector, so $0\le n_p\le2$ and $\sum_pn_p=2N$. The sum is smallest when the $N$ lowest levels have $n_p=2$, which is $D$. If $D'$ yields the same density, then $\mathrm{tr}(D'F)-\mathrm{tr}(DF)=T[D']-T[D]+\int v_s(\rho'-\rho)=T[D']-T[D]\ge0$. Hence

$$T_A+T_B=T_s[\rho],\tag{12}$$

the search being understood within the basis when the basis is finite. For a hybrid functional or Hartree-Fock the potential is nonlocal, the last step fails, and $T_A+T_B$ is simply the orbital kinetic energy that the method uses.

**The parts.** The orbitals $C_A$ form one determinant that yields $\rho_A$, so $T_s[\rho_A]\le T_A$, and likewise for B. Inserting (12) in (11),

$$T_s^{\rm nad}[\rho_A,\rho_B]=\big(T_A-T_s[\rho_A]\big)+\big(T_B-T_s[\rho_B]\big)\ge0.\tag{13}$$

Equality requires that the orbitals of each subsystem be the kinetically cheapest way of producing its density. Orthogonality between the subsystems does not imply that. The true statement is that the orbital quantity (6) vanishes, so that no density functional for the kinetic energy is needed; the functional (11) may remain positive.

**An explicit case.** For two electrons $T_s$ is known. Write the orbital as $u=|u|e^{i\theta}$. Then $\nabla u=(\nabla|u|+i|u|\nabla\theta)e^{i\theta}$ and $|\nabla u|^2=|\nabla|u||^2+|u|^2|\nabla\theta|^2$. The density fixes $|u|=\sqrt{\rho/2}$, whose gradient squared is $|\nabla\rho|^2/(8\rho)$. The kinetic energy of the pair is $2\cdot\tfrac12\int|\nabla u|^2$, so

$$T[u]=\int\frac{|\nabla\rho|^2}{8\rho}+\int|u|^2|\nabla\theta|^2 ,\tag{14}$$

and the minimum, at constant phase, is the von Weizsäcker value.

Take four noninteracting electrons in $v=x^2/2$. The occupied orbitals are $\phi_0=\pi^{-1/4}e^{-x^2/2}$ and $\phi_1=\sqrt2\,x\phi_0$. From $\phi_0'=-x\phi_0$ and $\phi_1'=\sqrt2(1-x^2)\phi_0$, with $\langle x^2\rangle=\tfrac12$ and $\langle x^4\rangle=\tfrac34$ over $\phi_0^2$, one finds $\int\phi_0'^2=\tfrac12$ and $\int\phi_1'^2=2(1-1+\tfrac34)=\tfrac32$. This is a noninteracting ground state, so $T_s[\rho]=\tfrac12+\tfrac32=2$. Choose $u_A=(\phi_0+i\phi_1)/\sqrt2$ and $u_B=u_A^*$. They are orthogonal: $\langle u_A|u_B\rangle=\tfrac12\int(\phi_0-i\phi_1)^2=\tfrac12(1-1-0)=0$. Each has $T_X=\tfrac12(\tfrac12+\tfrac32)=1$, so the orbital energies add up to 2, as (12) says. But $u_A=\phi_0(1+i\sqrt2x)/\sqrt2$ has $|u_A|^2=\tfrac12\phi_0^2(1+2x^2)$ and $\theta=\arctan(\sqrt2x)$, $\theta'=\sqrt2/(1+2x^2)$. The phase term in (14) is $I=\int\phi_0^2/(1+2x^2)\,dx$ for each subsystem, and $T_s^{\rm nad}=2I$ by (13). Write $1/(1+2x^2)=\int_0^\infty e^{-\tau(1+2x^2)}d\tau$ and do the Gaussian integral, $\pi^{-1/2}\int e^{-(1+2\tau)x^2}dx=(1+2\tau)^{-1/2}$. The substitution $\tau=w^2-\tfrac12$, $d\tau=2w\,dw$, $(1+2\tau)^{1/2}=\sqrt2\,w$ gives

$$I=\sqrt2\,e^{1/2}\int_{1/\sqrt2}^\infty e^{-w^2}dw=\sqrt{\pi/2}\;e^{1/2}\,\mathrm{erfc}(1/\sqrt2),$$

$$T_s^{\rm nad}=\sqrt{2\pi}\,e^{1/2}\,\mathrm{erfc}(1/\sqrt2).\tag{15}$$

Direct quadrature of $\rho_A'^2/(8\rho_A)$ gave $T_s[\rho_A]=0.344320\,E_h$ and $T_s^{\rm nad}=1.311359\,E_h$, in agreement with (15); the rounded arithmetic is $2-2\times0.344320=1.31136$. If the same four electrons are divided as $\phi_0$ and $\phi_1$, both orbitals are real, $|\nabla|\phi||=|\nabla\phi|$ except at the node, each attains its von Weizsäcker value, and $T_s^{\rm nad}=0$. One total density with two orthogonal partitions thus gives $0$ and $1.31\,E_h$ for (11), while (6) is zero for both.

Mutual orthogonality of the orbitals of A and B is necessary and sufficient for their density matrices to add up to that of a determinant, and it makes the orbital nonadditive kinetic energy vanish, although the density functional (11) may remain positive. What remains is to find the one-electron Hamiltonian that the electrons of A must be given, and the error left by a finite level shift.
